# The Casimir–Polder potential of an atom near a perfect mirror: test program

```python
"""
Ground-state atom at height z above a perfect mirror (zero temperature).
Result under test, Gaussian form, atomic units (hbar = e = m_e = 1):
  U(z) = -(c/(4 pi z^3)) * integral_0^inf dkappa alpha(i c kappa)
         * (1 + 2 kappa z + 2 kappa^2 z^2) * exp(-2 kappa z)
  U(z) -> -3 c alpha(0) / (8 pi z^4)   when z >> c / (transition frequency)
alpha(i xi) = (2/3) sum_n omega_n D_n / (omega_n^2 + xi^2), where omega_n are
transition frequencies and D_n are squared transition dipoles summed over the
three components of the dipole and over the degenerate excited level.
The independent road is a regulated sum over the discrete half-space modes.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import sici

c = 1.0 / constants.fine_structure
omega = np.array([0.4, 1.0])
strength = np.array([3.0, 1.5])


def alpha_imag(xi):
    xi = np.asarray(xi, dtype=float)[..., None]
    return (2 / 3) * np.sum(omega * strength / (omega**2 + xi**2), axis=-1)


alpha0 = float(alpha_imag(0.0))
beta = (2 / 3) * np.sum(strength / omega**3)

# Trapezoidal rule in log(xi): exponentially convergent for this integrand.
log_step = 0.05
xi_grid = np.exp(np.arange(-40.0, 40.0, log_step))
alpha_grid = alpha_imag(xi_grid)


def potential(z):
    y = 2 * xi_grid * z / c
    integrand = alpha_grid * (1 + y + y**2 / 2) * np.exp(-y)
    return -np.sum(integrand * xi_grid) * log_step / (4 * np.pi * z**3)


def near_law(z):
    return -np.sum(strength) / (12 * z**3)


def retarded_law(z):
    return -3 * c * alpha0 / (8 * np.pi * z**4)


def local_power(z):
    h = 1e-3
    ratio = potential(z * np.exp(h)) / potential(z * np.exp(-h))
    return -np.log(ratio) / (2 * h)


# --- Half-space modes: Maxwell equations, boundary conditions, norm ---
X, Y = sp.symbols("X Y", real=True)
Z, p, q, L = sp.symbols("Z p q L", positive=True)
wave = sp.exp(sp.I * p * X)
mode_te = sp.Matrix([0, sp.sin(q * Z), 0]) * wave
mode_tm = sp.Matrix([-sp.I * q * sp.sin(q * Z), 0, p * sp.cos(q * Z)])
mode_tm = mode_tm * wave / sp.sqrt(p**2 + q**2)


def curl(v):
    return sp.Matrix([sp.diff(v[2], Y) - sp.diff(v[1], Z),
                      sp.diff(v[0], Z) - sp.diff(v[2], X),
                      sp.diff(v[1], X) - sp.diff(v[0], Y)])


def square(v):
    return sp.simplify((v.H * v)[0])


for mode in (mode_te, mode_tm):
    divergence = sum(sp.diff(mode[i], s) for i, s in enumerate((X, Y, Z)))
    assert sp.simplify(divergence) == 0
    helmholtz = curl(curl(mode)) - (p**2 + q**2) * mode
    assert all(sp.simplify(entry) == 0 for entry in helmholtz)
    quantized = {q: 3 * sp.pi / L}
    for wall in (0, L):
        for tangential in (mode[0], mode[1]):
            assert sp.simplify(tangential.subs(quantized).subs(Z, wall)) == 0
    norm = 2 / L * sp.integrate(square(mode).subs(quantized), (Z, 0, L))
    assert sp.simplify(norm - 1) == 0
    magnetic = square(curl(mode)).subs(quantized)
    magnetic = 2 / L * sp.integrate(magnetic, (Z, 0, L))
    assert sp.simplify(magnetic - (p**2 + 9 * sp.pi**2 / L**2)) == 0
overlap = (mode_tm.subs(q, 2 * sp.pi / L).H * mode_tm.subs(q, 3 * sp.pi / L))[0]
assert sp.simplify(sp.integrate(sp.simplify(overlap), (Z, 0, L))) == 0

# Both polarizations together, in units of 2/V; the average over Z is 1.
density = sp.lambdify((p, q, Z), square(mode_te) + square(mode_tm), "numpy")

# --- Angular integral of the mirror-induced mode density ---
for k_test in (0.6, 1.7, 4.0):
    numeric = 2 * quad(lambda u: density(k_test * np.sqrt(1 - u * u),
                                         k_test * u, 1.0) - 1, 0, 1)[0]
    x = 2 * k_test
    G = 2 * (np.sin(x) / x + 2 * np.cos(x) / x**2 - 2 * np.sin(x) / x**3)
    assert abs(numeric + G) < 1e-9

# --- Second-order shift of an atom coupled to one mode, by diagonalization ---
photon_max, mode_freq, coupling = 8, 0.7, 0.01
lower = np.diag(np.sqrt(np.arange(1, photon_max)), 1)
field = 1j * (lower - lower.T)
H = (np.kron(np.diag([0.0, omega[0]]), np.eye(photon_max))
     + mode_freq * np.kron(np.eye(2), np.diag(np.arange(photon_max)))
     - coupling * np.kron(np.array([[0, 1], [1, 0]]), field))
shift = np.linalg.eigvalsh(H)[0]
assert abs(shift / (-coupling**2 / (omega[0] + mode_freq)) - 1) < 1e-3

# --- Polarizability: static by finite field, imaginary frequency in time ---
dipole = np.zeros((3, 3))
dipole[0, 1:] = dipole[1:, 0] = np.sqrt(strength / 3)
H_atom = np.diag([0.0, omega[0], omega[1]])
F = 1e-3
alpha_field = -2 * np.linalg.eigvalsh(H_atom - F * dipole)[0] / F**2
assert abs(alpha_field / alpha0 - 1) < 1e-4
growth = 0.3
evolution = solve_ivp(
    lambda t, s: -1j * ((H_atom - F * np.exp(growth * t) * dipole) @ s),
    (-60.0, 0.0), np.array([1, 0, 0], dtype=complex),
    method="DOP853", rtol=1e-10, atol=1e-13)
state = evolution.y[:, -1]
alpha_time = float(np.real(state.conj() @ dipole @ state)) / F
assert abs(alpha_time / float(alpha_imag(growth)) - 1) < 1e-4


# --- Direct sum over discrete modes, lengths in units of z ---
def mode_sum(weight, eta, box=40.0):
    """Sum over modes of weight(k)*exp(-eta*k)*(density - far density)."""
    count = int(40 / eta * box / np.pi)
    kz = np.pi / box * np.arange(1, count + 1)[:, None]
    nodes, weights = np.polynomial.legendre.leggauss(48)
    span = np.log1p(40 / (eta * (kz + 1)))
    v = span * (nodes + 1) / 2
    k = kz + (kz + 1) * np.expm1(v)
    dk = (kz + 1) * np.exp(v) * span * weights / 2
    excess = density(np.sqrt(k**2 - kz**2), kz, 1.0) - 1
    return 2 / box * np.sum(dk * k * weight(k) * np.exp(-eta * k) * excess)


def mode_sum_limit(weight):
    """Polynomial extrapolation of the regulated sum to eta = 0."""
    etas = np.array([0.2, 0.1, 0.05, 0.025])
    total = 0.0
    for i, eta in enumerate(etas):
        others = np.delete(etas, i)
        total += np.prod(others / (others - eta)) * mode_sum(weight, eta)
    return total


direct = {}
for z in (30.0, 300.0, 3000.0):
    k_n = omega * z / c
    total = mode_sum_limit(
        lambda k: strength[0] * k / (k + k_n[0]) + strength[1] * k / (k + k_n[1]))
    direct[z] = -total / (3 * z**3)
    # Tolerance covers the distant second wall and the extrapolation.
    assert abs(direct[z] / potential(z) - 1) < 5e-4

# --- Vacuum field near the mirror and the static Stark energy ---
field_coefficient = mode_sum_limit(lambda k: k)
assert abs(field_coefficient / (3 / (4 * np.pi)) - 1) < 5e-4
z_far = 1e5
stark = -0.5 * alpha0 * field_coefficient * c / z_far**4
assert abs(stark / potential(z_far) - 1) < 1e-3

# --- Closed form with sine and cosine integrals ---
for z in (30.0, 300.0, 3000.0):
    x = 2 * omega * z / c
    Si, Ci = sici(x)
    f = Ci * np.sin(x) + (np.pi / 2 - Si) * np.cos(x)
    g = -Ci * np.cos(x) + (np.pi / 2 - Si) * np.sin(x)
    bracket = f + x * g + x / 2 - x**2 * f / 2
    closed = -np.sum(strength * bracket) / (6 * np.pi * z**3)
    assert abs(closed / potential(z) - 1) < 1e-8

# --- Near limit: image energy of two point charges, three orientations ---
separation = 0.01
image_energy = 0.0
for axis in np.eye(3):
    center = np.array([0.0, 0.0, 1.0])
    charges = [(s / separation, center + s * separation / 2 * axis)
               for s in (1, -1)]
    for qa, ra in charges:
        for qb, rb in charges:
            mirrored = rb * np.array([1, 1, -1])
            image_energy -= 0.5 * qa * qb / np.linalg.norm(ra - mirrored) / 3
z_small = 1e-4 * c / omega[1]  # mathematical limit of the dipole formula
near_coefficient = potential(z_small) * z_small**3 / np.sum(strength)
assert abs(near_coefficient / image_energy - 1) < 1e-3

# --- Bounds, local power and leading correction to the retarded law ---
for z in np.logspace(1, 5, 41):
    U = potential(z)
    assert abs(U) < abs(near_law(z)) and abs(U) < abs(retarded_law(z))
    deficit = 1 - U / retarded_law(z)
    assert 0 < deficit < 5 / 3 * c**2 * beta / (alpha0 * z**2)
    assert 3 < local_power(z) < 4
deficit_far = 1 - potential(z_far) / retarded_law(z_far)
correction_ratio = deficit_far / (5 / 3 * c**2 * beta / (alpha0 * z_far**2))
assert abs(correction_ratio - 1) < 1e-3

# --- Worked example ---
z_cross = 9 * c * alpha0 / (2 * np.pi * np.sum(strength))
assert abs(near_law(z_cross) / retarded_law(z_cross) - 1) < 1e-12
z_percent = brentq(lambda z: potential(z) / retarded_law(z) - 0.99, 500, 1e5)
hartree_khz = constants.physical_constants["hartree-hertz relationship"][0] / 1e3
bohr_nm = constants.physical_constants["Bohr radius"][0] * 1e9

print(f"speed of light c = {c:.6f} a.u.")
print(f"transition energies = {omega[0]:.1f}, {omega[1]:.1f} hartree")
print(f"dipole strengths D = {strength[0]:.1f}, {strength[1]:.1f} e^2 bohr^2")
print(f"static polarizability alpha(0) = {alpha0:.6f} bohr^3")
print(f"alpha(0) from finite field = {alpha_field:.6f} bohr^3")
print(f"alpha(i xi), xi = {growth:.1f} a.u.: {float(alpha_imag(growth)):.6f} bohr^3")
print(f"same from time propagation = {alpha_time:.6f} bohr^3")
print(f"beta = {beta:.6f} a.u.")
print(f"length c/omega_1 = {c / omega[0]:.3f} bohr")
print(f"length c/omega_2 = {c / omega[1]:.3f} bohr")
print(f"near coefficient sum(D)/12 = {np.sum(strength) / 12:.6f} hartree bohr^3")
print(f"retarded coefficient = {3 * c * alpha0 / (8 * np.pi):.5f} hartree bohr^4")
print(f"crossing of limiting laws = {z_cross:.3f} bohr")
print(f"U/near law at crossing = {potential(z_cross) / near_law(z_cross):.5f}")
print(f"retarded law within 1 percent beyond {z_percent:.1f} bohr")
print("z (bohr) | U (hartree) | U/near | U/retarded | local power")
for z in (10.0, 30.0, 100.0, 300.0, 1000.0, 3000.0, 10000.0):
    U = potential(z)
    print(f"{z:7.0f} | {U:.6e} | {U / near_law(z):.5f} | "
          f"{U / retarded_law(z):.5f} | {local_power(z):.4f}")
print("z (bohr) | U from direct mode sum (hartree) | ratio to integral")
for z, value in direct.items():
    print(f"{z:7.0f} | {value:.6e} | {value / potential(z):.6f}")
print(f"z^4 Delta<E^2>/(hbar c), mode sum = {field_coefficient:.6f}")
print(f"3/(4 pi) = {3 / (4 * np.pi):.6f}")
print(f"image energy z^3/mu^2, point charges = {image_energy:.6f}")
print(f"near limit of U z^3/sum(D) = {near_coefficient:.6f}")
print(f"deficit/leading correction at {z_far:.0f} bohr = {correction_ratio:.6f}")
z_main = 1000.0
print(f"main distance {z_main:.0f} bohr = {z_main * bohr_nm:.4f} nm")
print(f"U there = {potential(z_main) * hartree_khz:.3f} kHz (times h)")
print(f"retarded law there = {retarded_law(z_main) * hartree_khz:.3f} kHz (times h)")
print("OK")
```

Output:

```
speed of light c = 137.035999 a.u.
transition energies = 0.4, 1.0 hartree
dipole strengths D = 3.0, 1.5 e^2 bohr^2
static polarizability alpha(0) = 6.000000 bohr^3
alpha(0) from finite field = 5.999960 bohr^3
alpha(i xi), xi = 0.3 a.u.: 4.117431 bohr^3
same from time propagation = 4.117420 bohr^3
beta = 32.250000 a.u.
length c/omega_1 = 342.590 bohr
length c/omega_2 = 137.036 bohr
near coefficient sum(D)/12 = 0.375000 hartree bohr^3
retarded coefficient = 98.14480 hartree bohr^4
crossing of limiting laws = 261.719 bohr
U/near law at crossing = 0.55470
retarded law within 1 percent beyond 4016.6 bohr
z (bohr) | U (hartree) | U/near | U/retarded | local power
     10 | -3.646369e-04 | 0.97237 | 0.03715 | 3.0280
     30 | -1.277659e-05 | 0.91991 | 0.10545 | 3.0819
    100 | -2.887440e-07 | 0.76998 | 0.29420 | 3.2357
    300 | -7.216203e-09 | 0.51957 | 0.59556 | 3.4983
   1000 | -8.729742e-11 | 0.23279 | 0.88948 | 3.8223
   3000 | -1.190587e-12 | 0.08572 | 0.98260 | 3.9669
  10000 | -9.798087e-15 | 0.02613 | 0.99833 | 3.9967
z (bohr) | U from direct mode sum (hartree) | ratio to integral
     30 | -1.277670e-05 | 1.000008
    300 | -7.216204e-09 | 1.000000
   3000 | -1.190578e-12 | 0.999992
z^4 Delta<E^2>/(hbar c), mode sum = 0.238730
3/(4 pi) = 0.238732
image energy z^3/mu^2, point charges = -0.083334
near limit of U z^3/sum(D) = -0.083330
deficit/leading correction at 100000 bohr = 0.999928
main distance 1000 bohr = 52.9177 nm
U there = -574.389 kHz (times h)
retarded law there = -645.762 kHz (times h)
OK
```
